# Bogoliubov Spectrum, Depletion and Lee-Huang-Yang Energy of a Dilute Bose Gas

## The decision

A calculation for a cold, dilute Bose gas can start from the mean-field energy per particle, $gn/2$. Two decisions follow: which coupling $g$ to use, and whether the first correction may be left out at the accuracy wanted. Both are settled by

$$\frac{E}{N}=\frac{gn}{2}\left[1+\frac{128}{15}\sqrt{\frac{na^3}{\pi}}\right],\qquad g=\frac{4\pi\hbar^2a}{m}. \tag{1}$$

Here $n=N/V$ is the density, $m$ the mass and $a>0$ the scattering length. The correction reaches 1% when $na^3=\pi(0.01\times15/128)^2\approx4.3\times10^{-6}$. Below that value, a 1% target for $E/N$ can be met by the mean field. Other quantities have their own thresholds: at the same $na^3$ the correction to the chemical potential, derived at the end, is 1.25%.

The gas is uniform, spinless, at zero temperature, in a periodic volume $V$. The repulsion $U(r)$ is smooth, with range $r_0$ and $U_k=\int U(r)e^{-i\mathbf k\cdot\mathbf r}d^3r$, which is real and even in $\mathbf k$. With $\varepsilon_k=\hbar^2k^2/2m$,

$$H=\sum_{\mathbf k}\varepsilon_k a_{\mathbf k}^\dagger a_{\mathbf k}+\frac1{2V}\sum_{\mathbf p,\mathbf p',\mathbf q}U_q\,a^\dagger_{\mathbf p+\mathbf q}a^\dagger_{\mathbf p'-\mathbf q}a_{\mathbf p'}a_{\mathbf p}. \tag{2}$$

## Simple case: one pair of momenta

Keep the momenta $-\mathbf k,0,\mathbf k$, with nearly all particles at zero momentum. Let $N_0$ be the number there, $n_{\pm}$ the numbers at $\pm\mathbf k$, and $N'=n_++n_-$. The interaction gives these terms:

- Four zero-momentum operators: $U_0N_0(N_0-1)/2V$.
- Momentum transfer zero between a condensate particle and an excited one: two orderings, hence $U_0N_0N'/V$.
- Exchange of their momenta: two orderings, hence $U_kN_0N'/V$.
- Creation of a pair from the condensate: $q=\pm k$ give equal terms, hence $(U_k/V)\,a_{\mathbf k}^\dagger a_{-\mathbf k}^\dagger a_0a_0$, plus its conjugate.

Terms with four excited operators are dropped because $N'\ll N$. Substituting $N_0=N-N'$ in the first item gives

$$\frac{U_0N_0(N_0-1)}{2V}\approx\frac{U_0N(N-1)}{2V}-\frac{U_0N}{V}N'.$$

The last term cancels the second item. In the pair terms, $a_0a_0$ has matrix element $\sqrt{N_0(N_0-1)}\approx N$. States can be labelled by their excited numbers, since $N_0$ is then fixed, so this factor becomes the number $N$. With

$$A=\varepsilon_k+nU_k,\qquad B=nU_k,$$

the Hamiltonian is

$$H=\frac{U_0N(N-1)}{2V}+A(n_++n_-)+B(a_{\mathbf k}^\dagger a_{-\mathbf k}^\dagger+a_{\mathbf k}a_{-\mathbf k}). \tag{3}$$

Now set $a_{\mathbf k}=ub_{\mathbf k}-vb_{-\mathbf k}^\dagger$ and $a_{-\mathbf k}=ub_{-\mathbf k}-vb_{\mathbf k}^\dagger$, with $u,v$ real. The Bose commutator requires $u^2-v^2=1$; the commutator $[a_{\mathbf k},a_{-\mathbf k}]=-uv+uv$ vanishes. Write $M=b_{\mathbf k}^\dagger b_{\mathbf k}+b_{-\mathbf k}^\dagger b_{-\mathbf k}$ and $P=b_{\mathbf k}^\dagger b_{-\mathbf k}^\dagger+b_{\mathbf k}b_{-\mathbf k}$. Multiplying out,

$$n_++n_-=(u^2+v^2)M+2v^2-2uvP,$$
$$a_{\mathbf k}^\dagger a_{-\mathbf k}^\dagger+a_{\mathbf k}a_{-\mathbf k}=(u^2+v^2)P-2uv(M+1).$$

The coefficient of $P$ vanishes if $B(u^2+v^2)=2Auv$. Put $u=\cosh\theta$, $v=\sinh\theta$. Then $\tanh2\theta=B/A$, so $\cosh2\theta=A/E_k$ and $\sinh2\theta=B/E_k$, where

$$E_k=\sqrt{A^2-B^2}=\sqrt{\varepsilon_k(\varepsilon_k+2nU_k)}. \tag{4}$$

The coefficient of $M$ is $A\cosh2\theta-B\sinh2\theta=E_k$. The constant is $2Av^2-2Buv=A(\cosh2\theta-1)-B\sinh2\theta=E_k-A$. In the ground state, $M=0$ and each momentum holds

$$v_k^2=\tfrac12\left(\frac A{E_k}-1\right) \tag{5}$$

particles on average.

**The limit of large $N$.** Take $\varepsilon_k=1$, $nU_0=2$, $nU_k=1$ and $nU_{2k}=0.5$ in model units. Then $A=2$, $B=1$, and the formulas give $E_k=\sqrt3=1.73205$, a zero-point energy $E_k-A=-0.26795$ and $2v_k^2=0.15470$. The three-momentum form of (2), with all its interaction terms, can be diagonalized at fixed $N$ in a basis of 40 states with successive numbers of pairs. The excitation energy is the lowest energy at total momentum $\mathbf k$ minus that at zero. For $N=2000$ the three quantities are 1.73200, −0.26787 and 0.15465. Their distances from the formulas halve when $N$ doubles from 1000 to 2000, as expected for terms of relative order $1/N$.

## All momenta: the spectrum

In the full gas, (3) applies to every pair $(\mathbf k,-\mathbf k)$. Terms with three excited operators now exist too, and are dropped with those containing four; their size is estimated below. For $kr_0\ll1$ and weak interaction, $U_k\approx U_0\approx g$, so

$$E_k=\sqrt{\varepsilon_k(\varepsilon_k+2gn)}. \tag{6}$$

Define the healing length by $\hbar^2/(2m\xi^2)=gn$. Hence $\xi^{-2}=8\pi na$. With $y=k\xi$, $\varepsilon_k=gn\,y^2$ and $E_k=gn\,y\sqrt{y^2+2}$.

**Small $y$.** Here $E_k\approx\sqrt{2gn\,\varepsilon_k}=\hbar ck$, with $c=\sqrt{gn/m}$. The excitation is sound. The absence of a gap depends on the cancellation of the $U_0N'$ terms above.

**Large $y$.** Expanding the root gives $E_k\approx\varepsilon_k+gn$: a free particle shifted by $gn$. The shift comes from exchange with the condensate.

If $g$ were negative, (6) would be imaginary for $\varepsilon_k<2|g|n$, and the uniform state would be unstable once the volume is large enough to contain such momenta. That is why $a>0$ is assumed.

## Depletion

From here on the side $L$ of the volume is taken much larger than $\xi$, so that sums over $\mathbf k$ become integrals; for a cubic box the depletion sum lies 10% below the integral at $L=10\xi$ and 3% below it at $L=20\xi$. Summing (5) over momenta with $U_k\to g$ gives the density outside the condensate,

$$n'=\int\frac{d^3k}{(2\pi)^3}v_k^2=\frac1{2\pi^2\xi^3}\int_0^\infty y^2v_k^2\,dy.$$

In scaled form $y^2v_k^2=\frac12\left[y(y^2+1)/\sqrt{y^2+2}-y^2\right]$. Let $s=\sqrt{y^2+2}$, so $y\,dy=s\,ds$, and the first term integrates to $s^3/3-s$. At an upper limit $\Lambda$,

$$\frac{s^3}3-s-\frac{\Lambda^3}3=\left(\frac{\Lambda^3}3+\Lambda\right)-\Lambda-\frac{\Lambda^3}3+O(\Lambda^{-1})\to0.$$

At the lower limit $s=\sqrt2$ it is $2\sqrt2/3-\sqrt2=-\sqrt2/3$. The integral is therefore $\sqrt2/6$. Using $(8\pi)^{3/2}=16\sqrt2\,\pi^{3/2}$,

$$\frac{n'}n=\frac{16\sqrt2\,\pi^{3/2}}{2\pi^2}\,\frac{\sqrt2}6\sqrt{na^3}=\frac83\sqrt{\frac{na^3}\pi}. \tag{7}$$

**The dilute limit.** The depletion vanishes as $na^3\to0$, consistent with the assumption $N'\ll N$. When (7) is not small, the expansion has lost its basis. The integrand falls only as $1/(4y^2)$, so (7) also needs $r_0\ll\xi$: for the Gaussian potential used below, the depletion is 12% lower than (7) at $r_0/\xi=0.1$ and 3% lower at 0.025.

## The energy and its divergence

Each pair contributes $E_k-A$, so each single momentum contributes half of that:

$$\frac EV=\frac{n^2U_0}2-\frac12\int\frac{d^3k}{(2\pi)^3}(A-E_k). \tag{8}$$

Since $A^2-E_k^2=B^2$, we have $A-E_k=B^2/(A+E_k)$, which tends to $(nU_k)^2/(2\varepsilon_k)$ at large $k$. If $U_k$ is replaced by a constant, the integrand times $k^2$ tends to a constant and the integral diverges linearly. The depletion converged because $v_k^2=B^2/[2E_k(A+E_k)]$ falls as $k^{-4}$, one factor of $\varepsilon_k$ faster.

The tail has a simple origin. Two particles at rest can scatter virtually to $(\mathbf k,-\mathbf k)$, with matrix element $\sqrt2\,U_k/V$ (the pair term with $N_0=2$) and energy cost $2\varepsilon_k$. Each final state appears twice in a sum over $\mathbf k$, so one pair is shifted by $-\sum_{\mathbf k}(U_k/V)^2/(2\varepsilon_k)$. Second-order perturbation theory for $N^2/2$ pairs gives the energy density

$$-\frac{n^2}{2}\int\frac{d^3k}{(2\pi)^3}\frac{U_k^2}{2\varepsilon_k},$$

which is the tail of (8). It is a property of two particles, so it must also appear in their scattering length.

## The second Born term

For two particles at zero energy the reduced mass is $m/2$, and the relative wave function obeys

$$-\frac{\hbar^2}m\nabla^2\psi+U\psi=0,\qquad\psi\to1-\frac ar.$$

Integrate over a large sphere. The flux of $\nabla\psi$ is $4\pi r^2(a/r^2)=4\pi a$, hence $\int U\psi\,d^3r=4\pi\hbar^2a/m=g$. Write $\psi=1+\chi$. In Fourier space, $2\varepsilon_k\chi_k=-(U\psi)_k\approx-U_k$ to first order. Therefore

$$g=U_0+\int\frac{d^3k}{(2\pi)^3}U_k\chi_k=U_0-\int\frac{d^3k}{(2\pi)^3}\frac{U_k^2}{2\varepsilon_k}+\cdots \tag{9}$$

**The weak-potential limit.** Take $U(r)=U_0e^{-r^2/r_0^2}/(\pi^{3/2}r_0^3)$, so $U_k=U_0e^{-k^2r_0^2/4}$, and let $a_B=mU_0/4\pi\hbar^2$ be the first Born value. The integral in (9) is $(mU_0^2/2\pi^2\hbar^2)\int_0^\infty e^{-k^2r_0^2/2}dk$, and the last integral is $\sqrt{\pi/2}/r_0$. Dividing by $U_0$,

$$\frac a{a_B}=1-\sqrt{\frac2\pi}\,\frac{a_B}{r_0}+\cdots$$

The scattering length can also be found without a Born series. Let $a(r)$ belong to the potential cut off at $r$. The radial function $w=r\psi$ obeys $w''=(mU/\hbar^2)w$ and joins a straight line, so $w'/w=1/(r-a(r))$. Differentiation gives

$$\frac{mU}{\hbar^2}-\frac1{(r-a)^2}=-\frac{1-a'}{(r-a)^2}\quad\Rightarrow\quad a'=\frac{mU}{\hbar^2}(r-a)^2.$$

Numerical integration from $a(0)=0$ with a Runge-Kutta method gives $a/a_B=0.98430$ at $a_B/r_0=0.02$, where the second Born formula gives 0.98404. At 0.01 the values are 0.99209 and 0.99202. The remainder falls about fourfold when the potential is halved, as a relative correction of order $(a_B/r_0)^2$ should.

## The cancellation

Solve (9) for $U_0$ and put it in the mean-field term of (8):

$$\frac{n^2U_0}2=\frac{gn^2}2+\frac12\int\frac{d^3k}{(2\pi)^3}\frac{(nU_k)^2}{2\varepsilon_k}.$$

The energy becomes

$$\frac EV=\frac{gn^2}2-\frac12\int\frac{d^3k}{(2\pi)^3}\left[A-E_k-\frac{(nU_k)^2}{2\varepsilon_k}\right]. \tag{10}$$

To see what remains at large $k$, expand (4):

$$E_k=\varepsilon_k+B-\frac{B^2}{2\varepsilon_k}+\frac{B^3}{2\varepsilon_k^2}-\cdots$$

The bracket tends to $-B^3/(2\varepsilon_k^2)\propto k^{-4}$. The integral now converges on the scale $1/\xi$, though slowly: about half of it comes from $k\xi<1$, and the part beyond $k$ falls only as $1/(k\xi)$. For $r_0\ll\xi$ we may put $U_k\to g$. The large-$k$ tail has not been discarded: the energy of virtual pair scattering is already contained in $g$, and the subtraction prevents it from being counted twice. What is dropped between (8) and (10) is the third and higher Born terms of (9), whose size is discussed below.

With $y=k\xi$, (10) is $gn^2/2+(gn/2\pi^2\xi^3)I$, where

$$I=-\frac12\int_0^\infty y^2\left[y^2+1-y\sqrt{y^2+2}-\frac1{2y^2}\right]dy.$$

Again use $s=\sqrt{y^2+2}$:

$$\int y^3\sqrt{y^2+2}\,dy=\int(s^2-2)s^2ds=\frac{s^5}5-\frac{2s^3}3.$$

At $s=\sqrt2$ this is $4\sqrt2/5-4\sqrt2/3=-8\sqrt2/15$. At the upper limit it is

$$\left(\frac{\Lambda^5}5+\Lambda^3+\frac{3\Lambda}2\right)-\left(\frac{2\Lambda^3}3+2\Lambda\right)+O(\Lambda^{-1})=\frac{\Lambda^5}5+\frac{\Lambda^3}3-\frac\Lambda2+O(\Lambda^{-1}).$$

The other terms in $-2I$ integrate to $\Lambda^5/5+\Lambda^3/3-\Lambda/2$, so all powers of the cutoff cancel and $I=\frac12(8\sqrt2/15)=4\sqrt2/15$. Numerical quadrature shows the same cancellation:

- $\Lambda=10$: zero-point part −2.1478, Born part 2.5000, sum 0.3522.
- $\Lambda=100$: −24.6254, 25.0000, sum 0.3746.
- $\Lambda=1000$: −249.6231, 250.0000, sum 0.3769.

The limit is 0.3771. For large $\Lambda$ the missing part is $1/(4\Lambda)$ to leading order, the integral of the remaining tail. Finally,

$$\frac{gn}{2\pi^2\xi^3}I=\frac{gn^2}2\,\frac{16\sqrt2\,\pi^{3/2}}{\pi^2}\,\frac{4\sqrt2}{15}\sqrt{na^3}=\frac{gn^2}2\,\frac{128}{15}\sqrt{\frac{na^3}\pi},$$

which is (1).

## When the derivation is controlled

The third Born term omitted from (9) is of relative order $(a/r_0)^2$. The correction kept is of order $\sqrt{na^3}=(a/r_0)\sqrt{nar_0^2}$. The derivation thus needs

$$\frac a{r_0}\ll\sqrt{nar_0^2}\ll1, \tag{11}$$

where $\sqrt{nar_0^2}=r_0/(\sqrt{8\pi}\,\xi)$; the step $U_k\to g$ needs the right inequality in the stronger form $r_0\ll\xi$.

The dropped operators can be estimated in the same regime. The pair average $V^{-1}\sum\langle a_{\mathbf k}a_{-\mathbf k}\rangle$ is about $-na/r_0$, so the four-operator terms contribute at relative order $(a/r_0)^2$, like the third Born term. The three-operator terms act on the ground state through at least one factor $v_k$; in second order they give about $U_0nn'(a/r_0)$, smaller than the correction kept by $a/r_0$.

**Small $r_0/\xi$ within the range (11).** Return to the Gaussian potential with $a_B/r_0=10^{-5}$. Evaluate (8) by quadrature with the actual $U_k$, take $a$ from the radial equation, and define $C$ by $E/N=(gn/2)(1+C\sqrt{na^3})$. For $r_0/\xi=0.1$, 0.05 and 0.025, $C$ is 4.368, 4.580 and 4.694. The finite range reduces the tail contribution to $I$ by

$$\int_0^\infty\frac{1-e^{-3(r_0/\xi)^2y^2/4}}{4y^2}dy=\frac{r_0}{4\xi}\sqrt{\frac{3\pi}4},$$

so the leading error is linear in $r_0/\xi$. Linear extrapolation of the last two values gives 4.81, as does $128/(15\sqrt\pi)$. The ratio $r_0/\xi$ cannot be sent to zero at fixed $a_B/r_0$. The third Born term of $a/a_B$, about $\frac23(a_B/r_0)^2$, is missing from (8), and after division by $\sqrt{na^3}$ it adds about $-3.3\,(a_B/r_0)\,\xi/r_0$ to $C$. This is −0.001 at $r_0/\xi=0.025$ but −0.33 at $10^{-4}$, where $C$ has fallen back to 4.48; it grows without bound once the left inequality of (11) fails.

If $a_B$ is used in place of $a$, the three coefficients are −35.6, −75.4 and −155.3. They are far from 4.81 throughout the range (11). The Born shift $-\sqrt{2/\pi}\,a_B/r_0$, divided by $\sqrt{na_B^3}=(a_B/r_0)(r_0/\xi)/\sqrt{8\pi}$, is $-4\xi/r_0$, which accounts for the growth. This answers the first decision: whenever the correction in (1) is kept, the coupling in the mean-field term must contain the true scattering length. For the mean field alone, $a_B$ errs by about $0.8\,a_B/r_0$ for this potential when it is weak, which meets a 1% target only for $a_B/r_0$ below about 0.012.

## Worked example

Take a model gas with $m=100$ u, $a=5$ nm and $n=10^{20}\ \mathrm{m^{-3}}$. Then $na^3=10^{20}\times1.25\times10^{-25}=1.25\times10^{-5}$ and $\sqrt{na^3/\pi}=1.995\times10^{-3}$.

Condition (11) would require $r_0\gg(a/n)^{1/4}\approx84$ nm together with $r_0\ll\xi=282$ nm, which leaves no comfortable range. The example therefore assumes that (1), (6) and (7) also hold for stronger short-range repulsion with the same $a$. Justifying that requires summing repeated scattering beyond second order, which is not done here.

The energy scale is $gn/k_B=30.48$ nK, and $c=1.59$ mm/s. All energies below are divided by $k_B$. The value of $c$ and the $E_k$ listed next are values of the leading-order formula (6), given to enough digits to compare its limits. For the gas itself they carry relative corrections of order $\sqrt{na^3}$. For example, $mc^2=n\,d\mu/dn$ with the $\mu$ found below gives $mc^2=gn[1+16\sqrt{na^3/\pi}]$, which raises $c$ by 1.6%.

- At $k\xi=0.1$, $E_k=30.48\times0.1\sqrt{2.01}=4.32$ nK; the sound law gives 4.31 nK.
- At $k\xi=1$, $E_k=30.48\sqrt3=52.8$ nK; sound gives 43.1 nK and the shifted free particle 61.0 nK, so neither limit serves.
- At $k\xi=10$, $E_k=3078$ nK, equal to $\varepsilon_k+gn$ at this precision.

The depletion is $(8/3)\times1.995\times10^{-3}=0.53\%$. The energy correction is $(128/15)\times1.995\times10^{-3}=1.70\%$, so

$$\frac EN=15.24\times1.0170\approx15.5\ \mathrm{nK},$$

or about 320 Hz after division by $h$. Further digits would depend on terms of higher order in $na^3$, which are not computed here.

For the chemical potential, differentiate $E/V$ with respect to $n$ at fixed $a$. The mean-field part $gn^2/2$ gives $gn$. The correction varies as $n^{5/2}$, so relative to $gn$ its coefficient is $\frac54\times\frac{128}{15}=\frac{32}3$:

$$\mu=gn\left[1+\frac{32}3\sqrt{\frac{na^3}\pi}\right]=30.48\times1.0213=31.1\ \mathrm{nK}.$$

For this gas the mean field gives $E/N$, $\mu$ and $c$ to 5% accuracy. At 1% the correction must be included, although only about one particle in 190 is outside the condensate. These statements hold at zero temperature and need $k_BT$ well below $gn$, not merely below the condensation temperature (about 350 nK for an ideal gas of this density). Bose occupation of the spectrum (6) adds about 0.07% of $gn/2$ to $E/N$ at 10 nK, 0.7% at 20 nK and 2.3% at 30 nK, which exceeds the 1.70% correction.
